# The Na+ core dipole polarizability from high-angular-momentum Rydberg intervals: verification in Python

```python
"""
Result under test: for a Rydberg electron (n,l) outside a closed-shell core,
  E + 1/(2n^2) = -(alpha_d/2)<r^-4> - ((alpha_q - 6 beta)/2)<r^-6>
                 + relativity + small terms,
so intervals between high-l levels of the same n give alpha_d and an effective r^-6 coefficient.
alpha_d, alpha_q: dipole and quadrupole polarizability of the core (Na+);
beta = sum S_i/w_i^2, with S_i the squared z moment of core excitation w_i.
Hartree atomic units inside; intervals are printed in MHz.
The 'observed' intervals are computed here from a Hartree-Fock/RPA core with the
full radial resolvent; they are not laboratory data.
alpha_q is not converged in this basis, which lacks diffuse f functions: with more
diffuse d, f and g functions alpha_q is about 1.52 and alpha_q - 6 beta about
0.16 a.u., while alpha_d and beta barely move.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid
from scipy.linalg import solve_banded, eigh
from scipy.special import eval_genlaguerre
from sympy.physics.wigner import wigner_3j
from pyscf import gto, scf, ao2mo, mp
from pyscf.data import elements

MHZ = const.value('hartree-hertz relationship') / 1e6
FINE = const.fine_structure
A0_ANGSTROM = const.value('Bohr radius') * 1e10

# ---------------------------------------------------------------- Na+ core
even_tempered = [(0, 12, 0.12, 2.7), (1, 9, 0.08, 2.6), (2, 6, 0.2, 2.4),
                 (3, 4, 0.5, 2.4), (4, 2, 1.2, 2.5)]
shells = [[l, [a * b**k, 1.0]] for l, num, a, b in even_tempered
          for k in reversed(range(num))]
mol = gto.M(atom='Na 0 0 0', basis={'Na': shells}, charge=1, spin=0, verbose=0)
eri = mol.intor('int2e', aosym='s8')
h_core = scf.hf.get_hcore(mol)


def run_hf(perturbation=0.0, dm0=None):
    """Hartree-Fock for the core with an added one-electron operator."""
    mf = scf.RHF(mol)
    mf._eri = eri
    mf.get_hcore = lambda *args: h_core + perturbation
    mf.conv_tol = 1e-12
    mf.conv_tol_grad = 1e-7
    mf.max_cycle = 100
    mf.kernel(dm0)
    assert mf.converged
    return mf


core = run_hf()
dm = core.make_rdm1()
n_occ = mol.nelectron // 2
c_occ, c_vir = core.mo_coeff[:, :n_occ], core.mo_coeff[:, n_occ:]
n_vir = c_vir.shape[1]
dim = n_occ * n_vir
iajb = ao2mo.general(eri, (c_occ, c_vir, c_occ, c_vir), compact=False)
iajb = iajb.reshape(n_occ, n_vir, n_occ, n_vir)
ijab = ao2mo.general(eri, (c_occ, c_occ, c_vir, c_vir), compact=False)
ijab = ijab.reshape(n_occ, n_occ, n_vir, n_vir).transpose(0, 2, 1, 3)
ibja = iajb.transpose(0, 3, 2, 1)
gaps = (core.mo_energy[None, n_occ:] - core.mo_energy[:n_occ, None]).ravel()
a_plus_b = np.diag(gaps) + (4 * iajb - ijab - ibja).reshape(dim, dim)
a_minus_b = np.diag(gaps) + (ibja - ijab).reshape(dim, dim)
val, vec = eigh(a_minus_b)
assert val.min() > 0
root = (vec * np.sqrt(val)) @ vec.T
w_squared, z_vectors = eigh(root @ a_plus_b @ root)
assert w_squared.min() > 0
w_all = np.sqrt(w_squared)
x_plus_y = (root @ z_vectors) / np.sqrt(w_all)


def core_spectrum(operator):
    """Excitation energies and squared moments, degenerate states merged."""
    moment = (c_occ.T @ operator @ c_vir).ravel()
    strength = 2 * (moment @ x_plus_y)**2
    w, inverse = np.unique(np.round(w_all, 7), return_inverse=True)
    s = np.bincount(inverse.ravel(), strength)
    keep = s / w > 1e-9
    return w[keep], s[keep]


z_op = mol.intor('int1e_r')[2]
rr = mol.intor('int1e_rr').reshape(3, 3, mol.nao, mol.nao)
q_op = rr[2, 2] - 0.5 * (rr[0, 0] + rr[1, 1])
w_dip, s_dip = core_spectrum(z_op)
w_quad, s_quad = core_spectrum(q_op)
alpha_d = 2 * np.sum(s_dip / w_dip)
alpha_q = 2 * np.sum(s_quad / w_quad)
beta = np.sum(s_dip / w_dip**2)
slope_true = alpha_q - 6 * beta

# Static polarizabilities against energies in finite external fields
field, gradient = 0.01, 0.005
in_field = run_hf(field * z_op, dm)
alpha_d_ff = -2 * (in_field.e_tot - core.e_tot) / field**2
e_pm = [run_hf(sign * gradient * q_op, dm).e_tot for sign in (1, -1)]
alpha_q_ff = -(sum(e_pm) - 2 * core.e_tot) / gradient**2
assert abs(alpha_d_ff / alpha_d - 1) < 2e-3
assert abs(alpha_q_ff / alpha_q - 1) < 5e-3

# Correlation effect on the core polarizability, second-order perturbation theory
e_mp2 = [m.e_tot + mp.MP2(m).kernel()[0] for m in (core, in_field)]
alpha_mp2 = -2 * (e_mp2[1] - e_mp2[0]) / field**2

# Core beside a fixed charge -1: static terms beyond dipole and quadrupole.
# c7 and c8 are effective: fitted at two distances, they absorb higher powers.
distances = np.array([8.0, 12.0])
remainder = []
for dist in distances:
    with mol.with_rinv_origin((0.0, 0.0, dist)):
        repulsion = mol.intor('int1e_rinv')
    e_pol = run_hf(repulsion, dm).e_tot - core.e_tot - 11 / dist + 1 / dist
    remainder.append(e_pol + alpha_d / (2 * dist**4) + alpha_q / (2 * dist**6))
assert abs(remainder[1]) < 0.5 * alpha_q / (2 * distances[1]**6)
c7, c8 = np.linalg.solve(
    np.column_stack([distances**-7, distances**-8]), remainder)

# ------------------------------------------------------- Rydberg electron
n = 17
levels = list(range(4, 9))
step = 0.05
r = step * np.arange(1, 20001)
e_n = -0.5 / n**2


def radial(n_, l):
    u = r**(l + 1) * np.exp(-r / n_) * eval_genlaguerre(
        n_ - l - 1, 2 * l + 1, 2 * r / n_)
    return u / np.sqrt(step * np.sum(u**2))


def mean_r4(l):
    return (3 * n**2 - l * (l + 1)) / (
        2 * n**5 * (l - .5) * l * (l + .5) * (l + 1) * (l + 1.5))


def mean_r6(l):
    top = (35 * n**4 - 5 * n**2 * (6 * l * (l + 1) - 5)
           + 3 * (l - 1) * l * (l + 1) * (l + 2))
    return top / (8 * n**7 * (l - 1.5) * (l - 1) * (l - .5) * l * (l + .5)
                  * (l + 1) * (l + 1.5) * (l + 2) * (l + 2.5))


def relativistic(l):
    return -FINE**2 / (2 * n**4) * (n / (l + .5) - .75)


def resolvent(l, source, omega, energy):
    """<source|(h_l - energy + omega)^-1|source> by the Numerov scheme."""
    k = l * (l + 1) / r**2 - 2 / r + 2 * (omega - energy)
    off = 1 - step**2 * k / 12
    bands = np.zeros((3, r.size))
    bands[0, 1:], bands[2, :-1] = off[1:], off[:-1]
    bands[1] = -(2 + 10 * step**2 * k / 12)
    rhs = 10 * source
    rhs[1:] += source[:-1]
    rhs[:-1] += source[1:]
    w = solve_banded((1, 1), bands, -step**2 / 6 * rhs, check_finite=False)
    return step * np.sum(source * w)


# Hydrogen ground state: exact polarizability 9/2
alpha_h = 2 / 3 * resolvent(1, r * radial(1, 0), 0.0, -0.5)
assert abs(alpha_h - 4.5) < 5e-3


def three_j_squared(l, k, l2):
    return float(wigner_3j(l, k, l2, 0, 0, 0))**2


def second_order(l, u, k, w_core, s_core):
    """Second-order energy of the core 2^k-pole coupling, no expansion."""
    source = u / r**(k + 1)
    total = 0.0
    for l2 in range(l - k, l + k + 1, 2):
        weight = (2 * l2 + 1) * three_j_squared(l, k, l2)
        total -= weight * sum(s * resolvent(l2, source, w, e_n)
                              for w, s in zip(w_core, s_core))
    return total


# Core orbitals on the inner grid, for penetration and exchange
inner = 300
rc = r[:inner]
points = np.column_stack([0 * rc, 0 * rc, rc])
orbitals = mol.eval_gto('GTOval_sph', points) @ c_occ
shell_density = 8 * np.pi * rc**2 * np.sum(orbitals**2, axis=1)
core_radial = [(0, rc * np.sqrt(4 * np.pi) * orbitals[:, 0]),
               (0, rc * np.sqrt(4 * np.pi) * orbitals[:, 1]),
               (1, rc * np.sqrt(4 * np.pi / 3 * np.sum(orbitals[:, 2:]**2, axis=1)))]


def outer_integral(f):
    running = cumulative_trapezoid(f, rc, initial=0)
    return running[-1] - running


penetration_potential = (outer_integral(shell_density / rc)
                         - outer_integral(shell_density) / rc)
probe = 39
with mol.with_rinv_origin((0.0, 0.0, rc[probe])):
    direct = np.sum(dm * mol.intor('int1e_rinv')) - 10 / rc[probe]
assert abs(penetration_potential[probe] / direct - 1) < 0.02


def exchange(l, u):
    total = 0.0
    for lc, p in core_radial:
        f = u[:inner] * p
        for k in range(abs(l - lc), l + lc + 1, 2):
            inside = cumulative_trapezoid(f * rc**k, rc, initial=0)
            slater = 2 * step * np.sum(f / rc**(k + 1) * inside)
            total -= (2 * lc + 1) * three_j_squared(l, k, lc) * slater
    return total


# Exchange formula against the exchange matrix for one Gaussian function
last = mol.nbas - 1
l_test, a_test = mol.bas_angular(last), mol.bas_exp(last)[0]
u_test = r**(l_test + 1) * np.exp(-a_test * r**2)
u_test /= np.sqrt(step * np.sum(u_test**2))
k_matrix = core.get_k(mol, dm)
assert abs(exchange(l_test, u_test) / (-0.5 * k_matrix[-1, -1]) - 1) < 0.03

parts, energy = {}, {}
for l in levels:
    u = radial(n, l)

    def average(f):
        return step * np.sum(u**2 * f)

    assert abs(average(r**-4) / mean_r4(l) - 1) < 1e-6
    assert abs(average(r**-6) / mean_r6(l) - 1) < 1e-5
    dipole = second_order(l, u, 1, w_dip, s_dip)
    quadrupole = second_order(l, u, 2, w_quad, s_quad)
    v_pol = -alpha_d / (2 * r**4)
    iterated = -resolvent(l, (v_pol - average(v_pol)) * u, 1e-7, e_n)
    static = c7 * average(r**-7) + c8 * average(r**-8)
    short = (step * np.sum(u[:inner]**2 * penetration_potential)
             + exchange(l, u))
    rel = -FINE**2 / 2 * average((e_n + 1 / r)**2)
    assert abs(rel / relativistic(l) - 1) < 1e-5
    parts[l] = np.array([dipole, quadrupole, iterated, static, short, rel])
    energy[l] = parts[l].sum()

# At l=8 the delayed dipole response is close to +3 beta <r^-6>,
# and the quadrupole shift is close to its static value
top = levels[-1]
delay_ratio = ((parts[top][0] + alpha_d / 2 * mean_r4(top))
               / (3 * beta * mean_r6(top)))
quad_ratio = parts[top][1] / (-alpha_q / 2 * mean_r6(top))
assert abs(delay_ratio - 1) < 0.05
assert abs(quad_ratio - 1) < 0.05

# ------------------------------------------------------------- extraction
lower = np.array(levels[:-1])
observed = np.array([energy[l + 1] - energy[l] for l in lower])
rel_part = relativistic(lower + 1) - relativistic(lower)
corrected = observed - rel_part
d4 = mean_r4(lower) - mean_r4(lower + 1)
d6 = mean_r6(lower) - mean_r6(lower + 1)
sigma_mhz = 0.02
sigma = sigma_mhz / MHZ


def fit(first):
    """Least squares with equal errors; returns alpha_d, r^-6 coefficient, errors."""
    design = np.column_stack([d4, d6])[first:] / 2
    scale = np.linalg.norm(design, axis=0)
    scaled = design / scale
    solution = np.linalg.lstsq(scaled, corrected[first:], rcond=None)[0] / scale
    covariance = np.linalg.inv(scaled.T @ scaled)
    return solution, sigma * np.sqrt(np.diag(covariance)) / scale


fit_all, err_all = fit(0)
fit_high, err_high = fit(1)
assert abs(fit_all[0] / alpha_d - 1) < 5e-3
assert abs(fit_high[0] / alpha_d - 1) < 2e-3
assert abs(fit_high[1] - slope_true) < 0.5 * 6 * beta

ratio_y, ratio_x = 2 * corrected / d4, d6 / d4
one_term = ratio_y[0]
quad_only = ratio_y[0] - alpha_q * ratio_x[0]
full_term = ratio_y[0] - slope_true * ratio_x[0]
no_relativity = 2 * observed[0] / d4[0] - slope_true * ratio_x[0]
assert abs(full_term - alpha_d) < abs(quad_only - alpha_d)

# Stray field that shifts the highest level, averaged over m, by the assumed uncertainty
def simple_level(l):
    return -alpha_d / 2 * mean_r4(l) + relativistic(l)


stark = 0.0
for l2 in (top - 1, top + 1):
    r_element = step * np.sum(radial(n, top) * r * radial(n, l2))
    stark += (max(top, l2) / (3 * (2 * top + 1)) * r_element**2
              / (simple_level(top) - simple_level(l2)))
field_limit = np.sqrt(sigma / abs(stark))
field_limit *= const.value('atomic unit of electric field') * 10
recoil = const.m_e / (elements.MASSES[11] * const.atomic_mass)

# ----------------------------------------------------------------- output
print(f'Na+ Hartree-Fock energy: {core.e_tot:.4f} hartree')
print(f'core alpha_d (HF/RPA): {alpha_d:.5f} a0^3; finite field {alpha_d_ff:.5f}')
print(f'core alpha_q (HF/RPA): {alpha_q:.4f} a0^5; finite field {alpha_q_ff:.4f}')
print(f'core beta: {beta:.5f} a.u.; 6 beta: {6 * beta:.4f} a.u.')
print(f'alpha_q - 6 beta: {slope_true:.4f} a.u.')
print(f'alpha_d with MP2 correlation: {alpha_mp2:.4f} a0^3')
print(f'static terms c7/r^7 + c8/r^8: c7 = {c7:.3f}, c8 = {c8:.3f} a.u.')
print(f'hydrogen polarizability from radial solver: {alpha_h:.4f} a0^3')
print(f'principal quantum number n: {n}')
print('Level shifts in MHz: dipole, quadrupole, iterated, static r^-7 and r^-8,')
print('  penetration+exchange, relativity, total')
for l in levels:
    print(f'  l={l}: ' + ' '.join(f'{x * MHZ:.4f}' for x in parts[l])
          + f' {energy[l] * MHZ:.4f}')
print('Averages in a.u.: <r^-4>, <r^-6>')
for l in levels:
    print(f'  l={l}: {mean_r4(l):.5e} {mean_r6(l):.5e}')
print('Intervals: observed MHz, relativistic MHz, corrected MHz,')
print('  D4 a.u., D6 a.u., x=D6/D4 a0^-2, 2 nu/D4 a0^3')
for i, l in enumerate(lower):
    print(f'  {l}-{l + 1}: {observed[i] * MHZ:.4f} {rel_part[i] * MHZ:.4f} '
          f'{corrected[i] * MHZ:.4f} {d4[i]:.5e} {d6[i]:.5e} '
          f'{ratio_x[i]:.6f} {ratio_y[i]:.5f}')
print(f'assumed uncertainty of each interval: {sigma_mhz} MHz')
for name, sol, err in (('l=4..8', fit_all, err_all), ('l=5..8', fit_high, err_high)):
    print(f'fit {name}: alpha_d = {sol[0]:.5f} +- {err[0]:.5f} a0^3')
    print(f'  r^-6 coefficient = {sol[1]:.3f} +- {err[1]:.3f} a.u.')
    print(f'  deviation of alpha_d from core value: {100 * (sol[0] / alpha_d - 1):.3f} %')
print(f'fit l=4..8 converted: alpha_d = {fit_all[0] * A0_ANGSTROM**3:.5f} angstrom^3')
print('alpha_d from the 4-5 interval alone, a0^3:')
print(f'  no r^-6 term: {one_term:.5f}')
print(f'  alpha_q only: {quad_only:.5f}')
print(f'  alpha_q - 6 beta: {full_term:.5f}')
print(f'  alpha_q - 6 beta, relativity not removed: {no_relativity:.5f}')
print(f'l=8 delayed dipole shift / (3 beta <r^-6>): {delay_ratio:.4f}')
print(f'l=8 quadrupole shift / static formula: {quad_ratio:.4f}')
print(f'stray field shifting l=8 (average over m) by the uncertainty: {field_limit:.2f} mV/cm')
print(f'recoil, electron mass / Na mass: {recoil:.2e}')
print('OK')
```

It prints:

```
Na+ Hartree-Fock energy: -161.6627 hartree
core alpha_d (HF/RPA): 0.94510 a0^3; finite field 0.94513
core alpha_q (HF/RPA): 1.4571 a0^5; finite field 1.4572
core beta: 0.22644 a.u.; 6 beta: 1.3586 a.u.
alpha_q - 6 beta: 0.0985 a.u.
alpha_d with MP2 correlation: 1.0043 a0^3
static terms c7/r^7 + c8/r^8: c7 = 0.688, c8 = -1.075 a.u.
hydrogen polarizability from radial solver: 4.5000 a0^3
principal quantum number n: 17
Level shifts in MHz: dipole, quadrupole, iterated, static r^-7 and r^-8,
  penetration+exchange, relativity, total
  l=4: -528.8430 -7.5732 -0.5100 0.7111 -0.1742 -6.3509 -542.7402
  l=5: -188.9246 -1.0805 -0.0499 0.0660 -0.0005 -4.9101 -194.8996
  l=6: -80.0169 -0.2162 -0.0073 0.0091 -0.0000 -3.9127 -84.1441
  l=7: -38.2164 -0.0545 -0.0014 0.0017 -0.0000 -3.1813 -41.4519
  l=8: -19.9472 -0.0162 -0.0003 0.0004 -0.0000 -2.6219 -22.5854
Averages in a.u.: <r^-4>, <r^-6>
  l=4: 1.72161e-07 1.65800e-09
  l=5: 6.10718e-08 2.29536e-10
  l=6: 2.57984e-08 4.54624e-11
  l=7: 1.23074e-08 1.14178e-11
  l=8: 6.42031e-09 3.39445e-12
Intervals: observed MHz, relativistic MHz, corrected MHz,
  D4 a.u., D6 a.u., x=D6/D4 a0^-2, 2 nu/D4 a0^3
  4-5: 347.8406 1.4407 346.3999 1.11089e-07 1.42847e-09 0.012859 0.94783
  5-6: 110.7555 0.9974 109.7581 3.52734e-08 1.84073e-10 0.005218 0.94583
  6-7: 42.6921 0.7314 41.9607 1.34910e-08 3.40446e-11 0.002523 0.94541
  7-8: 18.8666 0.5593 18.3072 5.88704e-09 8.02336e-12 0.001363 0.94526
assumed uncertainty of each interval: 0.02 MHz
fit l=4..8: alpha_d = 0.94456 +- 0.00025 a0^3
  r^-6 coefficient = 0.254 +- 0.021 a.u.
  deviation of alpha_d from core value: -0.057 %
fit l=5..8: alpha_d = 0.94503 +- 0.00075 a0^3
  r^-6 coefficient = 0.153 +- 0.153 a.u.
  deviation of alpha_d from core value: -0.007 %
fit l=4..8 converted: alpha_d = 0.13997 angstrom^3
alpha_d from the 4-5 interval alone, a0^3:
  no r^-6 term: 0.94783
  alpha_q only: 0.92909
  alpha_q - 6 beta: 0.94656
  alpha_q - 6 beta, relativity not removed: 0.95050
l=8 delayed dipole shift / (3 beta <r^-6>): 0.9852
l=8 quadrupole shift / static formula: 0.9977
stray field shifting l=8 (average over m) by the uncertainty: 2.99 mV/cm
recoil, electron mass / Na mass: 2.39e-05
OK
```
